\section*{Why the Inverse Effective Mass Averages to Zero over the Zone, part 2}

A band $E(\mathbf k)$ has inverse-mass tensor $(M^{-1})_{ij}=\partial_i\partial_jE/\hbar^2$, with $\partial_i\equiv\partial/\partial k_i$. If gaps isolate it from all other bands and the Bloch Hamiltonian $H(\mathbf k)$ is smooth, then
\begin{equation}
\boxed{\;\langle (M^{-1})_{ij}\rangle=0
\quad\text{for all } i,j.\;}
\label{eq:theorem}
\end{equation}
Angle brackets are Brillouin-zone averages. The second derivative along a reciprocal vector also averages to zero on each closed line in that direction. For touching bands isolated as a group, both results hold for the summed energy. With finite-range hoppings, the error on a grid of $N$ points per axis falls exponentially, apart from a factor $N^2$.

The curvature has an intraband part, $\langle n|\partial_i\partial_jH|n\rangle$ for the band state $|n\rangle$, and an interband part from mixing with other bands. The diagonal interband part is never negative for a model's highest band.

We now test the theorem on a GaN-like model and examine its limits. Energies are in eV, lengths in nm; $m_0$ is the free-electron mass, $e$ the elementary charge and $F$ the field strength.

Each site of a simple hexagonal lattice has one $s$ and three $p$ orbitals. The in-plane period is $a=0.32$ nm, the layer spacing along $z$ is $d=0.26$ nm, and the in-plane bonds $\pm\mathbf a_i$ lie at $0^\circ$, $60^\circ$ and $120^\circ$. The hopping strengths, in plane and along $z$, are $t_s,t_{sz}$ ($s$--$s$), $t_p,t_{pz}$ ($p$--$p$) and $v,v_z$ ($s$--$p$); $E_g$ is the gap. With
\begin{equation}
q=\sum_{i=1}^3(1-\cos\mathbf k\cdot\mathbf a_i),\qquad
q_z=1-\cos k_zd ,
\end{equation}
the diagonal elements are
\begin{equation}
E_s=E_g+2t_sq+2t_{sz}q_z,\qquad
E_p=-2t_pq-2t_{pz}q_z .
\end{equation}
The $s$--$p$ elements are $H_{sj}=iV_j$, with
\begin{equation}
\mathbf V=2v\sum_{i=1}^3\hat{\mathbf a}_i\sin\mathbf k\cdot\mathbf a_i
+2v_z\hat{\mathbf z}\sin k_zd .
\end{equation}
The isolated conduction band is
\begin{equation}
E=\frac{E_s+E_p}{2}
+\sqrt{\left(\frac{E_s-E_p}{2}\right)^2+|\mathbf V|^2}.
\label{eq:band}
\end{equation}

\subsection{The mass at the band edge}

Near $\mathbf k=0$, expansion of the root gives $E\simeq E_s+|\mathbf V|^2/E_g$ to second order. In plane, $\sum_i(\mathbf k\cdot\mathbf a_i)^2=\tfrac32a^2k^2$, so $q\simeq\tfrac34a^2k^2$. Likewise $\mathbf V\simeq2va\sum_i\hat{\mathbf a}_i(\hat{\mathbf a}_i\cdot\mathbf k)=3va\mathbf k$. Along $z$, $q_z\simeq d^2k_z^2/2$ and $V_z\simeq2v_zdk_z$. Two differentiations give
\begin{equation}
\partial_x^2E=3t_sa^2+\frac{18v^2a^2}{E_g},\qquad
\partial_z^2E=2t_{sz}d^2+\frac{8v_z^2d^2}{E_g}.
\end{equation}
The parameters are $E_g=3.4$ eV, $t_s=0.37$, $t_{sz}=1.1$, $t_p=0.1$, $t_{pz}=0.25$, $v=0.7$ and $v_z=1.2$ eV. Then $\partial_x^2E=0.1137+0.2656=0.3793$ eV nm$^2$. Division by $\hbar^2/m_0=0.07620$ eV nm$^2$ gives the inverse mass $4.978/m_0$, or a mass of $0.201\,m_0$. Along $z$ the sum is $0.1487+0.2290=0.3778$ eV nm$^2$, and the mass is $0.202\,m_0$.

\subsection{The average over the zone}

With 8, 16 and 32 points per axis, the largest component of the averaged inverse mass is $3.3\times10^{-3}$, $8.2\times10^{-6}$ and $4.2\times10^{-10}$ in units of $1/m_0$. This rapid fall agrees with the exponential grid error derived above.

The $xx$ component is positive in about $0.35$ of the zone. Positive regions contribute $0.291/m_0$ to the average and negative regions $-0.291/m_0$. For $zz$ the positive share is about $0.35$ and the contributions are about $\pm0.63/m_0$; the share depends on the grid at the level of $0.01$, being $0.342$ with 32 points per axis and $0.348$ on a grid of 120 shifted by half a step, while the contribution moves from $0.629$ to $0.628$. The light mass near the band edge belongs to a very small part of the zone: states within 1 eV of the edge fill $0.7$ per cent of it and supply only 7 per cent ($xx$) and 4 per cent ($zz$) of the positive contribution. Most of that contribution is moderate positive curvature higher in the band, and weaker negative curvature over about two thirds of the zone balances the total.

The conduction band is the highest in this model, so its diagonal interband part cannot be negative. Its average is $+0.4276/m_0$ for $xx$, and the intraband average is $-0.4276/m_0$. For $zz$ the values are $\pm0.5327/m_0$. This split depends on where the orbitals are placed and not on the band alone: moving the $p$ orbitals by $0.065$ nm along $z$ multiplies $H_{sj}$ by a $\mathbf k$-dependent phase, leaves the energies unchanged and turns the $zz$ values into $\pm0.60/m_0$. The absence of higher bands forces the positive sign. Higher bands pull the average down but need not reverse it: a flat $p$ shell added at 14 eV leaves $+0.27/m_0$ ($xx$) and $+0.30/m_0$ ($zz$) when it is coupled to $s$ with half the hoppings $v$, $v_z$, and gives $-0.07/m_0$ and $-0.18/m_0$ with the full ones. For an isolated band of electrons in a local potential the average is $-1/m_0$.

\subsection{Partly filled bands and holes}

Let the occupation $f$ depend smoothly on energy. The product $f\,\partial_jE$ is periodic, so its derivative averages to zero:
\begin{equation}
0=\langle\partial_i(f\,\partial_jE)\rangle
=\left\langle\frac{df}{dE}\,\partial_iE\,\partial_jE\right\rangle
+\langle f\,\partial_i\partial_jE\rangle .
\end{equation}
Therefore
\begin{equation}
\langle fM^{-1}_{ij}\rangle=\frac1{\hbar^2}
\left\langle\left(-\frac{df}{dE}\right)
\partial_iE\,\partial_jE\right\rangle,\qquad
\langle(1-f)M^{-1}_{ij}\rangle=-\langle fM^{-1}_{ij}\rangle .
\label{eq:drude}
\end{equation}
The first expression is the Drude weight per state, up to constant factors: it measures how fast a field accelerates the current before collisions act. It vanishes for a full band. In a nearly full band the filled states respond as minus the sum over the few empty ones. Near a band maximum that sum is negative, so the response is that of carriers with positive mass, the holes.

As a test, take a Fermi-shaped occupation centred at 7.0 eV with a width parameter of 1.0 eV. The empty states give $-0.0587/m_0$ for $xx$, and the velocity expression gives $+0.0587/m_0$. The filling in this case is $0.27$, so it tests the identity \eqref{eq:drude} rather than the limit of a nearly full band.

\subsection{Bands that touch on a surface}

Suppose two bands touch and the lower one has a kink. On a line of period $2\pi/c$, let the kink lie at $k=\pm\pi/c$ and let $E$ be even. The curvature away from the kink averages to
\begin{equation}
\frac{c}{2\pi}\int_{-\pi/c}^{\pi/c}E''\,dk
=\frac{c}{2\pi}\bigl[E'(\pi/c)-E'(-\pi/c)\bigr]
=\frac c\pi E'(\pi/c),
\label{eq:jump}
\end{equation}
with slopes taken inside the interval. A free electron shows the meaning. For $E=\hbar^2k^2/2m_0$ the slope is $\hbar^2\pi/(m_0c)$, and division of \eqref{eq:jump} by $\hbar^2$ returns $1/m_0$. A weak potential that opens a gap rounds off the kink and supplies the missing negative curvature.

This matters for wurtzite crystals such as GaN, whose period $c$ along $z$ contains two layers. A rotation by $\pi$ about $z$ combined with a shift by $c/2$ is a symmetry. Call its product with time reversal $\Theta$. Without spin-orbit coupling, $\Theta^2$ is a translation by $c$, which equals $-1$ on a Bloch state at $k_z=\pi/c$. The rotation and time reversal together leave the in-plane wave vector unchanged and reverse $k_z$, and $\pi/c$ and $-\pi/c$ are equivalent. For an antiunitary operator with $\Theta^2=-1$, a state and its image are orthogonal:
\begin{equation}
\langle\psi|\Theta\psi\rangle
=\langle\Theta^2\psi|\Theta\psi\rangle
=-\langle\psi|\Theta\psi\rangle=0 .
\end{equation}
Bands therefore stick together in pairs over the whole face, and the lowest conduction band alone is not isolated. With spin-orbit coupling, time reversal and the rotation each square to $-1$ on the spin, so $\Theta^2$ is still $-1$ on the face, but it now pairs single spin states. The four states that meet at a general point of the face can then split into two pairs with a small gap between them, while they still meet at $k_x=k_y=0$. The numbers below leave this splitting out.

The model shows the size of the effect when it is described with the doubled period $c=2d=0.52$ nm. On the line $k_x=k_y=0$ the slope at the new face is $0.4968$ eV nm. Equation \eqref{eq:jump} gives
\begin{equation}
\frac{0.52\ \text{nm}}{\pi}\,
\frac{0.4968\ \text{eV nm}}{0.07620\ \text{eV nm}^2}\,
\frac1{m_0}=\frac{1.079}{m_0}.
\end{equation}
Direct averaging of the lower band of the two-layer Hamiltonian also gives $1.079/m_0$, and the sum over the pair averages to zero.

Now raise and lower the site energies of alternate layers by $0.1$ eV. This breaks the symmetry and opens a gap over the face, equal to $g=0.157$ eV at $k_x=k_y=0$ and rising to about $0.18$ eV elsewhere. The average of the lower band returns to $1.7\times10^{-15}/m_0$. Near the face, two branches of slopes $\pm s$ coupled by $g/2$ have the lower energy $E_0-\sqrt{s^2\kappa^2+g^2/4}$, where $\kappa$ is the distance from the face. Its curvature at $\kappa=0$ is $-2s^2/g$. With $s=0.4968$ eV nm this is $-41/m_0$, close to the computed minimum of $-42/m_0$. As $g$ shrinks the dip becomes deeper and narrower, but its integral tends to the slope change $-2s$.

\subsection{Bands that touch at points}

A conical touching at an isolated point is less harmful for $d\ge2$. Near it the gradient stays bounded and the curvature grows as $1/r$, where $r$ is the distance from the point. Cut out a ball of radius $\epsilon$. The surface term in the integral of $\partial_i\partial_jE$ is at most a constant times $\epsilon^{d-1}$, and the curvature inside the ball integrates to the same order. Both vanish as $\epsilon\to0$, so the zero average survives. In one dimension the power is zero and the jump remains.

The two-dimensional band $\sqrt{\sin^2k_x+\sin^2k_y}$ has such cones. On grids that avoid them, its averaged $xx$ curvature is $-1.3\times10^{-3}$ for 400 points per axis and $-6.4\times10^{-4}$ for 800. The halving fits a cell of side $h$ near a cone, where curvature of order $1/h$ over an area $h^2$ gives an error of order $h$.

\subsection{Electrons in a doped device}

A density of $10^{18}$ cm$^{-3}$ is $10^{-3}$ nm$^{-3}$. With a cell volume of $0.02306$ nm$^3$ and two spin states, the filling is $10^{-3}\times0.02306/2=1.15\times10^{-5}$. The carriers sample the bottom of the band, and the theorem does not reduce their response. By \eqref{eq:drude}, the mass that sets the collisionless acceleration of the current is the inverse of the mean inverse mass over occupied states. It fixes the mobility as $e\tau/m$ if the scattering time $\tau$ is the same for all states. For degenerate filling it does so approximately also when $\tau$ depends on energy, with $\tau$ taken at the chemical potential: at $10^{20}$ cm$^{-3}$ and 300 K the error is below 5 per cent for $\tau$ proportional to a power between $-1/2$ and $3/2$ of the energy above the edge. A $\tau$ that depends on direction breaks the link even if it does not depend on energy. The values of this mass are:

\begin{itemize}
\item At $10^{18}$ cm$^{-3}$ and 300 K it is $0.209\,m_0$ for both $xx$ and $zz$.
\item At $10^{18}$ cm$^{-3}$ and 500 K it is $0.215\,m_0$ and $0.213\,m_0$.
\item At $10^{20}$ cm$^{-3}$ and 300 K it is $0.247\,m_0$ and $0.238\,m_0$.
\end{itemize}

For $xx$ these values exceed the band-edge mass by about 4, 7 and 23 per cent. In the last case the chemical potential lies $0.352$ eV above the band edge, so degenerate filling reaches states of smaller curvature; at 40 K the rise is still $22.6$ per cent. The size of these increases is not fixed by the gap and the band-edge mass. Halving or doubling $t_s$ and $t_{sz}$, with $v$ and $v_z$ adjusted to keep the edge mass, turns the 23 per cent into 28 or 13 and the 4 per cent into 5 or $2.5$, so the percentages belong to the model and not to GaN. In the list above the gap and the hoppings were held fixed. This matters for the temperature trend. The gap of GaN shrinks by roughly $0.1$ eV between 300 and 500 K, and with $E_g$ lowered by this amount the 500 K values become $0.2105\,m_0$ and $0.2094\,m_0$, against $0.2094\,m_0$ and $0.2087\,m_0$ at 300 K, so most of the rise from 300 K disappears. This assumes that the whole shift of the gap enters the mass. If only a part does, the outcome changes: with $E_g$ lowered by $0.02$ eV the 500 K values are $0.2139\,m_0$ and $0.2122\,m_0$, and most of the rise remains. The model does not settle the temperature trend of the mass in GaN.

\subsection{High fields and the real material}

In a field of 3 MV/cm along $z$, $eF=0.3$ eV/nm. An electron crosses the model's zone of width $2\pi/d$ in the time $h/(eFd)=53$ fs. If a scattering time of 10 fs is assumed, it covers $0.19$ of the zone between collisions. The field alone does not then carry it around the zone. It does carry it far: starting from the band edge, the electron passes the inflection point at $k_z=3.5$ nm$^{-1}$ after about 8 fs and reaches $4.6$ nm$^{-1}$, where the inverse mass is negative and the energy is $2.2$ eV above the edge. At such energies real GaN has side valleys that the model lacks, so the model does not describe high-field transport.

Tunnelling across the gap would also spoil the one-band picture. Setting $k_z=i\kappa$ in the model turns $\cos k_zd$ into $\cosh\kappa d$ and $\sin^2k_zd$ into $-\sinh^2\kappa d$. At $k_x=k_y=0$ the decay constant then follows from
\begin{equation}
(E_s-E)(E_p-E)+4v_z^2\sinh^2\kappa d=0 ,
\end{equation}
with $E_s$ and $E_p$ taken at $k_z=i\kappa$. At mid-gap $\kappa=2.22$ nm$^{-1}$. Since $dz=dE/(eF)$, the semiclassical probability, without its prefactor, is
\begin{equation}
\exp\left[-\frac{2}{eF}\int_0^{E_g}\kappa(E)\,dE\right]
=e^{-40.0}\approx10^{-17.4}.
\end{equation}
Direct tunnelling across the fundamental gap is negligible here. A small gap between conduction bands is different: for the staggered layers above, the Landau--Zener probability $\exp[-\pi g^2/(4seF)]$ of jumping the gap is $0.88$ at this field. This says nothing about avalanche breakdown, which the model omits and which limits real GaN devices at fields of roughly this size.

The gap, the lattice periods and the electron mass are rough typical values for GaN. The hoppings are round numbers, and the computed conduction-band range of $3.40$ to $11.13$ eV is a property of the model. Real GaN has separate Ga and N sites and further conduction bands. The assumption it breaks is the isolation of a single conduction band. In the folded model with identical layers this moves the one-band $zz$ average from zero to about $1.08/m_0$ on the line studied and about $1.1/m_0$ over the zone. These are values of the model, whose slope at the face was not fitted to GaN. On the line $k_x=k_y=0$ the model's folded level at $k_z=0$ lies $4.4$ eV above the edge and the level at the face $3.0$ eV, so the band still rises steeply at the face. If the hoppings along $z$ are changed at fixed edge mass until these two levels coincide, the slope falls to $0.24$ eV nm ($t_{sz}$ lowered, $v_z$ raised) or $0.29$ eV nm ($t_{sz}$ lowered, a second-layer $s$--$s$ hopping added), about half the value above, and the average on that line falls with it. The numbers should not be carried over to GaN. The theorem then applies to the complete group of touching bands, provided gaps separate that group from the rest.

\section*{Computed values}
\begin{verbatim}
== GaN-like hexagonal model: inputs ==
a = 0.32 nm, layer spacing d = 0.26 nm, gap = 3.4 eV
s-s hopping: in plane 0.37 eV, along z 1.1 eV
p-p hopping: in plane 0.1 eV, along z 0.25 eV
s-p hopping: in plane 0.7 eV, along z 1.2 eV
hbar^2/m0 = 0.07620 eV nm^2
band-edge inverse mass xx, zz = 4.978, 4.958 1/m0
band-edge mass xx, zz = 0.2009, 0.2017 m0
== Zone average of the inverse mass ==
N =  8 per axis: largest |average| = 3.3e-03 1/m0
N = 16 per axis: largest |average| = 8.2e-06 1/m0
N = 32 per axis: largest |average| = 4.2e-10 1/m0
smallest direct gap = 3.400 eV
conduction band from 3.40 to 11.13 eV
xx: share of zone with positive curvature = 0.35
xx: positive part 0.291, negative part -0.291 1/m0
xx: intraband -0.4276, interband 0.4276 1/m0
zz: share of zone with positive curvature = 0.34
zz: positive part 0.629, negative part -0.629 1/m0
zz: intraband -0.5327, interband 0.5327 1/m0
half-filled test: empty xx -0.0587, Drude xx 0.0587 1/m0
== Independent checks ==
triclinic: largest |average| 5.2e-17, smallest rms 0.152 eV (length unit)^2
cosine potential: mean interband part = -1.000000 1/m0
2D cones: average -1.3e-03 (N=400), -6.4e-04 (N=800)
== Two-layer period c = 2d, line kx = ky = 0, zz component ==
c = 0.52 nm, slope at zone face = 0.4968 eV nm
lower band alone: average 1.0792 1/m0
value from gradient jump: 1.0792 1/m0
sum over the two bands: 0.0e+00 1/m0
layer stagger +/-0.1 eV: face gap 0.157 eV
lower band with stagger: average 1.7e-15, minimum -42.15 1/m0
== Carrier populations ==
n = 1e+18 cm^-3, T = 300 K: mu - Ec = -0.018 eV
  1/<1/m> xx, zz = 0.2094, 0.2087 m0
n = 1e+18 cm^-3, T = 500 K: mu - Ec = -0.067 eV
  1/<1/m> xx, zz = 0.2147, 0.2129 m0
n = 1e+20 cm^-3, T = 300 K: mu - Ec = 0.352 eV
  1/<1/m> xx, zz = 0.2472, 0.2381 m0
cell volume 0.02306 nm^3; filling at 1e18 cm^-3 = 1.15e-05
== Field of 3 MV/cm along z ==
mid-gap decay constant = 2.218 1/nm
tunnelling exponent = 40.0, log10 of probability = -17.4
time to cross the zone 2 pi/d = 53.0 fs
share of zone crossed in 10 fs = 0.19
\end{verbatim}
